# Entropy of one altered spring in a harmonic ring: verification in Python

```python
"""
Classical vibrational entropy of one altered spring in a harmonic ring.

Result under test, for N equal or unequal masses on a ring of fixed length:
    dS_N / kB = -(1/2) ln( r + (1 - r)/N ),   r = k_defect / k_host
    infinite ring: -(1/2) ln r;  leading error: -(1 - r)/(2 r N)
N: number of masses (= number of springs); masses are not changed by the
defect; the free translation is left out. Entropies are in units of kB.
Reference values come from diagonalization, symbolic minors and quadrature.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const


def stiffness(n, r=1.0, second=0.0, closed=True):
    """Stiffness matrix in units of k_host; spring 0-1 has strength r."""
    mat = np.zeros((n, n))

    def add(i, j, strength):
        mat[i, i] += strength
        mat[j, j] += strength
        mat[i, j] -= strength
        mat[j, i] -= strength

    for i in range(n if closed else n - 1):
        add(i, (i + 1) % n, r if i == 0 else 1.0)
    if second:
        for i in range(n):
            add(i, (i + 2) % n, second)
    return mat


def vibrations(mat, masses=None):
    """Squared frequencies without the translation."""
    if masses is not None:
        mat = mat / np.sqrt(np.outer(masses, masses))
    values = np.linalg.eigvalsh(mat)
    assert abs(values[0]) < 1e-10 and values[1] > 1e-9
    return values[1:]


def entropy_diag(n, r, masses=None, **options):
    """Classical defect entropy from the two frequency spectra."""
    defect = vibrations(stiffness(n, r, **options), masses)
    host = vibrations(stiffness(n, 1.0, **options), masses)
    return -0.5 * (np.log(defect).sum() - np.log(host).sum())


def entropy_formula(n, r):
    return -0.5 * math.log(r + (1 - r) / n)


# Matrix-tree theorem on a ring with five different symbolic springs
springs = sp.symbols("k0:5", positive=True)
lap = sp.zeros(5, 5)
for i, s in enumerate(springs):
    j = (i + 1) % 5
    lap[i, i] += s
    lap[j, j] += s
    lap[i, j] -= s
    lap[j, i] -= s
trees = sum(sp.prod([f for f in springs if f != e]) for e in springs)
for i in range(5):
    minor = lap.copy()
    minor.row_del(i)
    minor.col_del(i)
    assert sp.expand(minor.det(method="berkowitz") - trees) == 0

# Product of squared frequencies for unequal masses and springs
rng = np.random.default_rng(4)
masses = rng.uniform(0.5, 3.0, 5)
strengths = rng.uniform(0.4, 2.0, 5)
numeric = np.array(lap.subs(dict(zip(springs, strengths))), dtype=float)
tree_value = float(trees.subs(dict(zip(springs, strengths))))
product = np.prod(vibrations(numeric, masses))
assert math.isclose(product, masses.sum() * tree_value / masses.prod(),
                    rel_tol=1e-9)

# Exact entropy for soft and stiff defects, equal and unequal masses
for n in (3, 4, 11, 60):
    for r in (0.05, 0.4, 2.5, 20.0):
        assert abs(entropy_diag(n, r) - entropy_formula(n, r)) < 1e-9
        unequal = rng.uniform(0.5, 3.0, n)
        assert abs(entropy_diag(n, r, unequal) - entropy_formula(n, r)) < 1e-9

# Open chain: no finite-size error
for n in (2, 7, 40):
    for r in (0.4, 2.5):
        open_value = entropy_diag(n, r, closed=False)
        assert abs(open_value + 0.5 * math.log(r)) < 1e-9

# Size law and its remainder bound, from diagonalized rings
for r in (0.4, 2.5):
    limit = entropy_diag(30, r, closed=False)
    for n in (20, 600):
        eps = (1 - r) / (r * n)
        error = entropy_diag(n, r) - limit
        bound = eps**2 / (4 * (1 - abs(eps)))
        assert abs(error + eps / 2) <= bound + 1e-9
    assert math.isclose(600 * error, -(1 - r) / (2 * r), rel_tol=3e-3)

# Constrained integral over bond extensions of a three-mass ring
grid = np.arange(-14, 14.001, 0.1)
b1, b2 = np.meshgrid(grid, grid)
b3 = -b1 - b2
z_defect = np.exp(-0.5 * (0.4 * b1**2 + b2**2 + b3**2)).sum()
z_host = np.exp(-0.5 * (b1**2 + b2**2 + b3**2)).sum()
assert abs(math.log(z_defect / z_host) - entropy_diag(3, 0.4)) < 1e-9

# Cut spring and the stability limit of a finite ring
cut_entropy = entropy_diag(50, 0.0)
assert abs(cut_entropy - 0.5 * math.log(50)) < 1e-8
assert np.linalg.eigvalsh(stiffness(10, -0.99 / 9))[0] > -1e-10
assert np.linalg.eigvalsh(stiffness(10, -1.01 / 9))[0] < -1e-5

# Worked example: rough parameters in the regime of aluminium
mass_u, k_host, k_defect, temp = 27.0, 40.0, 16.0, 600.0
alpha_nm, second_ratio = 12.0, 0.1
mass = mass_u * const.atomic_mass
ratio = k_defect / k_host
kt = const.k * temp
omega_unit = math.sqrt(k_host / mass)
top_thz = 2 * omega_unit / (2 * math.pi) / 1e12
x_top = const.hbar * 2 * omega_unit / kt
s_inf = -0.5 * math.log(ratio)
kb_mev = const.k / const.e * 1e3

# Smallest ring with an error below 0.01 kB, checked by diagonalization
target = 0.01
n_min = math.ceil((1 - ratio) / ratio / math.expm1(2 * target))
assert abs(entropy_diag(n_min, ratio) - s_inf) < target
assert abs(entropy_diag(n_min - 1, ratio) - s_inf) > target

# Two-size extrapolation, in the exponential and in the entropy itself
n_a, n_b = 6, 12
s_a, s_b = entropy_diag(n_a, ratio), entropy_diag(n_b, ratio)
y_inf = (n_b * math.exp(-2 * s_b) - n_a * math.exp(-2 * s_a)) / (n_b - n_a)
s_extrap = -0.5 * math.log(y_inf)
s_naive = (n_b * s_b - n_a * s_a) / (n_b - n_a)
assert abs(s_extrap - s_inf) < 1e-9


# Quantum correction from full oscillator entropies
def quantum_shift(temperature, n=100):
    scale = const.hbar * omega_unit / (const.k * temperature)

    def total(r):
        x = scale * np.sqrt(vibrations(stiffness(n, r)))
        return (x / np.expm1(x) - np.log(-np.expm1(-x))).sum()

    return total(ratio) - total(1.0) - entropy_diag(n, ratio)


def quantum_leading(temperature):
    return (const.hbar**2 * (k_defect - k_host)
            / (12 * mass * (const.k * temperature)**2))


quantum = quantum_shift(temp)
assert math.isclose(quantum, quantum_leading(temp), rel_tol=0.03)
assert math.isclose(quantum_shift(10 * temp), quantum_leading(10 * temp),
                    rel_tol=1e-3)


# Anharmonic bond at zero tension: Morse bond expanded to fourth order
def bond_excess(k_bond, temperature):
    a = alpha_nm * 1e9 * math.sqrt(const.k * temperature / k_bond)
    z = np.linspace(-16, 16, 6401)
    v = 0.5 * z**2 * (1 - a * z + 7 / 12 * (a * z)**2)
    weight = np.exp(-v)
    norm = weight.sum() * (z[1] - z[0])
    mean_v = (v * weight).sum() / weight.sum()
    return math.log(norm / math.sqrt(2 * math.pi)) + mean_v - 0.5


def bond_leading(k_bond, temperature):
    return 2 * (alpha_nm * 1e9)**2 * const.k * temperature / k_bond


for k_bond in (k_host, k_defect):
    assert math.isclose(bond_excess(k_bond, temp / 100),
                        bond_leading(k_bond, temp / 100), rel_tol=0.02)
anharmonic = bond_excess(k_defect, temp) - bond_excess(k_host, temp)
anh_leading = bond_leading(k_defect, temp) - bond_leading(k_host, temp)

# Unchanged second-neighbour springs
stiff = 1 + 4 * second_ratio
for n in (40, 80):
    share = 1 / math.sqrt(stiff) - 1 / (n * stiff)
    predicted = -0.5 * math.log(1 + (ratio - 1) * share)
    assert abs(entropy_diag(n, ratio, second=second_ratio) - predicted) < 1e-9
s_second = -0.5 * math.log(1 + (ratio - 1) / math.sqrt(stiff))

print(f"mass: {mass_u:.0f} u")
print(f"host spring: {k_host:.0f} N/m")
print(f"defect spring: {k_defect:.0f} N/m")
print(f"spring ratio r: {ratio:.2f}")
print(f"temperature: {temp:.0f} K")
print(f"thermal energy kB T: {kt / const.e * 1e3:.2f} meV")
print(f"top host frequency: {top_thz:.2f} THz")
print(f"top hbar omega / kB T: {x_top:.3f}")
print("ring size N, dS_N (kB), error (kB), leading error (kB):")
for n in (6, 12, 50, 100, 400):
    value = entropy_diag(n, ratio)
    lead = -(1 - ratio) / (2 * ratio * n)
    print(f"  {n:4d}  {value:.5f}  {value - s_inf:.5f}  {lead:.5f}")
print(f"infinite-ring entropy: {s_inf:.5f} kB")
print(f"infinite-ring entropy: {s_inf * kb_mev:.5f} meV/K")
print(f"classical free-energy shift -T dS: {-temp * s_inf * kb_mev:.2f} meV")
print(f"factor exp(dS/kB): {math.exp(s_inf):.4f}")
print(f"smallest N for error below {target} kB: {n_min}")
print(f"sizes used to extrapolate: {n_a} and {n_b}")
print(f"extrapolated via exp(-2 dS/kB): {s_extrap:.5f} kB")
print(f"extrapolated via dS itself: {s_naive:.5f} kB")
print(f"cut spring, N = 50: {cut_entropy:.4f} kB")
print(f"quantum correction, N = 100: {quantum:.5f} kB")
print(f"quantum correction, leading: {quantum_leading(temp):.5f} kB")
print(f"Morse parameter alpha: {alpha_nm:.0f} 1/nm")
print(f"anharmonic correction, zero tension: {anharmonic:.4f} kB")
print(f"anharmonic correction, zero tension, leading: {anh_leading:.4f} kB")
print(f"second-neighbour spring: {second_ratio * k_host:.0f} N/m")
print(f"infinite-ring entropy with it: {s_second:.4f} kB")
print(f"change due to it: {s_second - s_inf:.4f} kB")
print("OK")
```

It prints:

```
mass: 27 u
host spring: 40 N/m
defect spring: 16 N/m
spring ratio r: 0.40
temperature: 600 K
thermal energy kB T: 51.70 meV
top host frequency: 9.51 THz
top hbar omega / kB T: 0.760
ring size N, dS_N (kB), error (kB), leading error (kB):
     6  0.34657  -0.11157  -0.12500
    12  0.39925  -0.05889  -0.06250
    50  0.44337  -0.01478  -0.01500
   100  0.45070  -0.00744  -0.00750
   400  0.45627  -0.00187  -0.00187
infinite-ring entropy: 0.45815 kB
infinite-ring entropy: 0.03948 meV/K
classical free-energy shift -T dS: -23.69 meV
factor exp(dS/kB): 1.5811
smallest N for error below 0.01 kB: 75
sizes used to extrapolate: 6 and 12
extrapolated via exp(-2 dS/kB): 0.45815 kB
extrapolated via dS itself: 0.45193 kB
cut spring, N = 50: 1.9560 kB
quantum correction, N = 100: -0.00711 kB
quantum correction, leading: -0.00723 kB
Morse parameter alpha: 12 1/nm
anharmonic correction, zero tension: -0.0018 kB
anharmonic correction, zero tension, leading: 0.0895 kB
second-neighbour spring: 4 N/m
infinite-ring entropy with it: 0.3537 kB
change due to it: -0.1044 kB
OK
```
